# Equibiaxial-strain moduli of an m-plane GaN film

## Question

I am working on the stress in a thin GaN film whose surface is the m-plane. The exercise gives $C_{11}=390$, $C_{12}=145$, $C_{13}=106$ and $C_{33}=398$ GPa. It asks me to show that, under equal strains in the film plane, the modulus is near 403 GPa along $a$ and near 436 GPa along $c$.

I put equal strains along $a$ and $c$ into Hooke's law and got $C_{11}+C_{13}=496$ GPa and $C_{13}+C_{33}=504$ GPa. Both are too large. I then tried the formula I know for c-plane films, $C_{11}+C_{12}-2C_{13}^2/C_{33}$. It gives 478.5 GPa and only one modulus instead of two.

What am I missing? Why do the two directions differ by 8 % when $C_{11}$ and $C_{33}$ are almost equal? And may I use the two moduli separately if my film has different misfits along $a$ and $c$?

## Answer

Your first attempt holds the film thickness fixed. That would need a stress on the free surface, and nothing there supplies it. Your second attempt releases the surface, but for a film whose normal is $c$. In your film $c$ lies in the plane.

### Axes and assumptions

Take $x$ along $a=[11\bar20]$, $y$ along the surface normal $m=[\bar1100]$, and $z$ along $c=[0001]$. These are the axes in which the hexagonal stiffnesses are defined, so no rotation is needed. Strains are positive in extension and stresses positive in tension. I assume linear elasticity, a uniform coherent film, and a substrate thick enough to impose the in-plane strains.

Hooke's law reads

$$
\begin{aligned}
\sigma_{xx}&=C_{11}\varepsilon_{xx}+C_{12}\varepsilon_{yy}+C_{13}\varepsilon_{zz},\\
\sigma_{yy}&=C_{12}\varepsilon_{xx}+C_{11}\varepsilon_{yy}+C_{13}\varepsilon_{zz},\\
\sigma_{zz}&=C_{13}\varepsilon_{xx}+C_{13}\varepsilon_{yy}+C_{33}\varepsilon_{zz},
\end{aligned}
$$

with the shear stresses

$$
\sigma_{yz}=2C_{44}\varepsilon_{yz},\qquad
\sigma_{xz}=2C_{44}\varepsilon_{xz},\qquad
\sigma_{xy}=2C_{66}\varepsilon_{xy}.
$$

The substrate fixes $\varepsilon_{xx}=\varepsilon_a$, $\varepsilon_{zz}=\varepsilon_c$ and $\varepsilon_{xz}=0$. The surface is free of traction, so $\sigma_{xy}=\sigma_{yy}=\sigma_{yz}=0$. The two shear conditions give $\varepsilon_{xy}=\varepsilon_{yz}=0$. This is why the exercise can omit $C_{44}$.

### Releasing the free surface

Write $\varepsilon_n=\varepsilon_{yy}$ for the normal strain. The remaining condition is

$$
0=C_{12}\varepsilon_a+C_{11}\varepsilon_n+C_{13}\varepsilon_c
\quad\Longrightarrow\quad
\varepsilon_n=-\frac{C_{12}\varepsilon_a+C_{13}\varepsilon_c}{C_{11}} .
$$

The same condition follows from energy. The terms of the energy density that contain $\varepsilon_n$ are

$$
\tfrac12C_{11}\varepsilon_n^2+(C_{12}\varepsilon_a+C_{13}\varepsilon_c)\varepsilon_n ,
$$

and setting their derivative to zero returns the line above. Since $C_{11}>0$, this is a minimum: the film chooses the thickness that costs least energy.

Insert $\varepsilon_n$ into the two in-plane stresses. Along $a$,

$$
\sigma_a=C_{11}\varepsilon_a+C_{13}\varepsilon_c-\frac{C_{12}}{C_{11}}(C_{12}\varepsilon_a+C_{13}\varepsilon_c),
$$

and along $c$,

$$
\sigma_c=C_{13}\varepsilon_a+C_{33}\varepsilon_c-\frac{C_{13}}{C_{11}}(C_{12}\varepsilon_a+C_{13}\varepsilon_c).
$$

Collecting the coefficients of each strain gives

$$
\sigma_a=Q_{aa}\varepsilon_a+Q_{ac}\varepsilon_c,\qquad
\sigma_c=Q_{ac}\varepsilon_a+Q_{cc}\varepsilon_c,
$$

$$
Q_{aa}=C_{11}-\frac{C_{12}^2}{C_{11}},\qquad
Q_{ac}=C_{13}\left(1-\frac{C_{12}}{C_{11}}\right),\qquad
Q_{cc}=C_{33}-\frac{C_{13}^2}{C_{11}} .
$$

For your constants these are 336.09, 66.59 and 369.19 GPa.

### The two moduli

Now set $\varepsilon_a=\varepsilon_c=\varepsilon$. Each modulus is the sum of one row:

$$
M_a=\frac{\sigma_a}{\varepsilon}=C_{11}+C_{13}-\frac{C_{12}(C_{12}+C_{13})}{C_{11}},
$$

$$
M_c=\frac{\sigma_c}{\varepsilon}=C_{13}+C_{33}-\frac{C_{13}(C_{12}+C_{13})}{C_{11}} .
$$

With the numbers,

$$
M_a=496-\frac{145\times251}{390}=496-93.32=402.68\ \text{GPa},
$$

$$
M_c=504-\frac{106\times251}{390}=504-68.22=435.78\ \text{GPa}.
$$

These are the required 403 and 436 GPa. Your 496 and 504 GPa are the first terms, before the surface is released.

An independent route uses the compliances $S_{ij}$, the elements of the inverse of the full stiffness matrix. With $\sigma_{yy}=0$,

$$
\varepsilon_a=S_{11}\sigma_a+S_{13}\sigma_c,\qquad
\varepsilon_c=S_{13}\sigma_a+S_{33}\sigma_c .
$$

Solving this pair for equal strains gives

$$
M_a=\frac{S_{33}-S_{13}}{S_{11}S_{33}-S_{13}^2},\qquad
M_c=\frac{S_{11}-S_{13}}{S_{11}S_{33}-S_{13}^2}.
$$

Numerical inversion again yields 402.68 and 435.78 GPa. So does a numerical minimization of the elastic energy followed by differentiation with respect to the imposed strains.

### Why the directions differ

Subtract the two moduli:

$$
M_c-M_a=(C_{33}-C_{11})+\frac{(C_{12}-C_{13})(C_{12}+C_{13})}{C_{11}}
=(C_{33}-C_{11})+\frac{C_{12}^2-C_{13}^2}{C_{11}} .
$$

The first part is 8.00 GPa and the second is 25.10 GPa, which add to 33.10 GPa. About three quarters of the difference therefore comes from the free surface. The normal strain acts on the $a$ stress through $C_{12}$ and on the $c$ stress through $C_{13}$. Since $C_{12}$ is larger, the same normal strain relieves more stress along $a$.

The film is thus under equal strains but unequal stresses. On in-plane axes turned by an angle $\phi$ from $a$ towards $c$, the normal stress is

$$
\sigma(\phi)=\varepsilon\,(M_a\cos^2\phi+M_c\sin^2\phi),
$$

and there is also a shear stress

$$
\tau(\phi)=\varepsilon\,(M_c-M_a)\sin\phi\cos\phi .
$$

Both follow from projecting the diagonal stress tensor on the directions $(\cos\phi,\sin\phi)$ and $(-\sin\phi,\cos\phi)$. The shear is largest at $45^\circ$, where it is 16.55 GPa times the strain. It appears although the in-plane shear strain is zero on every pair of perpendicular axes.

If you want equal stresses instead, equate the two rows of the $Q$ relation:

$$
(Q_{aa}-Q_{ac})\varepsilon_a=(Q_{cc}-Q_{ac})\varepsilon_c
\quad\Longrightarrow\quad
\frac{\varepsilon_a}{\varepsilon_c}=\frac{302.60}{269.50}=1.123 .
$$

The softer direction $a$ must be strained 12 % more. "Equibiaxial" therefore needs a noun after it: equibiaxial strain and equibiaxial stress are different states here.

### Other surfaces and the isotropic limit

For a c-plane film the normal is $z$. Equal strains along $x$ and $y$ and a free surface give

$$
0=2C_{13}\varepsilon+C_{33}\varepsilon_n,\qquad
\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_n,
$$

hence

$$
M_{c\text{-plane}}=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}=478.54\ \text{GPa}.
$$

This is your second formula. It is correct for that surface, where the two in-plane directions are elastically equivalent.

The m-plane result, on the other hand, holds for every surface that contains $c$, including the a-plane, with "$a$" replaced by the in-plane direction perpendicular to $c$. To see why, turn the axes by $\theta$ about $c$. The in-plane stiffness becomes

$$
C'_{11}=C_{11}(\cos^4\theta+\sin^4\theta)+(2C_{12}+4C_{66})\sin^2\theta\cos^2\theta .
$$

Using $\cos^4\theta+\sin^4\theta=1-2\sin^2\theta\cos^2\theta$,

$$
C'_{11}=C_{11}-2\sin^2\theta\cos^2\theta\,(C_{11}-C_{12}-2C_{66}) .
$$

Hexagonal symmetry requires $C_{66}=(C_{11}-C_{12})/2$, so the bracket vanishes and $C'_{11}=C_{11}$. The same bracket controls the other constants that could change: $C'_{12}=C_{12}+2\sin^2\theta\cos^2\theta\,(C_{11}-C_{12}-2C_{66})$, and the coupling between normal strains and the shear $\varepsilon_{xy}$ is proportional to it, so $C'_{12}=C_{12}$ and no coupling appears. Finally, $C_{13}$ is unchanged because it is the same for $x$ and $y$, and $C_{33}$ because the $c$ axis does not move. A full tensor calculation at $\theta=15^\circ$, $30^\circ$ and $47^\circ$ gave unchanged moduli. When $C_{66}$ was artificially raised by 20 GPa, the moduli at $15^\circ$ shifted by 9.93 and 1.97 GPa, so the symmetry relation is really needed.

As a limiting case, let $C_{33}=C_{11}$ and $C_{13}=C_{12}$. Both moduli become

$$
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=C_{11}(1-r)(1+2r),\qquad r=\frac{C_{12}}{C_{11}} .
$$

For an isotropic solid with Young's modulus $E$ and Poisson ratio $\nu$, one has $r=\nu/(1-\nu)$ and $C_{11}=E(1-\nu)/[(1+\nu)(1-2\nu)]$. Then

$$
1-r=\frac{1-2\nu}{1-\nu},\qquad 1+2r=\frac{1+\nu}{1-\nu},
$$

and the product reduces to the familiar $M=E/(1-\nu)$.

### A film under equal strains

Take a 20 nm film compressed by 0.10 % along both axes, $\varepsilon=-1.0\times10^{-3}$. Then

$$
\sigma_a=402.68\ \text{GPa}\times(-10^{-3})=-402.7\ \text{MPa},\qquad
\sigma_c=-435.8\ \text{MPa}.
$$

The normal strain is

$$
\varepsilon_n=-\frac{251}{390}\,\varepsilon=-0.6436\times(-0.10\ \%)=+0.0644\ \% .
$$

The film thickens, as it should under in-plane compression. Because stress grows linearly with strain, the stored energy per area is half the sum of stress times strain, multiplied by the thickness $h$:

$$
U=\frac h2(M_a+M_c)\varepsilon^2
=\frac{20\times10^{-9}}2\,(838.46\times10^9)\,10^{-6}\ \text{J/m}^2
=8.38\ \text{mJ/m}^2 .
$$

The normal strain contributes nothing to this sum because its conjugate stress is zero.

### Different misfits along $a$ and $c$

No, you may not then use the two moduli separately. Each of them contains the effect of the other strain, taken to be equal. From $M_a=Q_{aa}+Q_{ac}$ and $M_c=Q_{ac}+Q_{cc}$,

$$
\sigma_a-M_a\varepsilon_a=Q_{ac}(\varepsilon_c-\varepsilon_a),\qquad
\sigma_c-M_c\varepsilon_c=Q_{ac}(\varepsilon_a-\varepsilon_c).
$$

The two errors are equal and opposite. A case of practical interest is GaN grown coherently on a relaxed m-plane AlGaN template with a few percent of Al. The misfits are then roughly $-0.10$ % along $a$ and $-0.16$ % along $c$. The correct stresses are

$$
\sigma_a=336.09(-1.0)+66.59(-1.6)=-442.6\ \text{MPa},
$$

$$
\sigma_c=66.59(-1.0)+369.19(-1.6)=-657.3\ \text{MPa},
$$

where GPa times $10^{-3}$ gives MPa. The products $M_a\varepsilon_a$ and $M_c\varepsilon_c$ would be $-402.7$ and $-697.2$ MPa. Relative to the correct magnitudes, the first is 9.0 % too small and the second 6.1 % too large.

### How far to trust the numbers for a real film

Equal strain is the assumption that such a template breaks most strongly. With the $a$ strain held at $-0.10$ %, going from equal strains to the rough misfits above raises the magnitude of $\sigma_a$ by about 10 % and that of $\sigma_c$ by about 50 %. The remedy is to use the $Q$ matrix, which needs no new constants.

Next comes the uncertainty of the stiffnesses. Raising one constant at a time by 10 GPa shifts the moduli as follows:

| Constant raised | Shift of $M_a$ (GPa) | Shift of $M_c$ (GPa) |
|---|---:|---:|
| $C_{11}$ | 12.33 | 1.71 |
| $C_{12}$ | −10.41 | −2.72 |
| $C_{13}$ | 6.28 | 0.59 |
| $C_{33}$ | 0.00 | 10.00 |

If the four errors were independent and of this size, they would combine to about 17 GPa in $M_a$ and 11 GPa in $M_c$. For a real film, even the second digit of 403 and 436 is then uncertain. The difference of 33 GPa is also sensitive: raising $C_{11}$ alone by 10 GPa lowers it by about 11 GPa. Measured stiffnesses of GaN often carry larger error bars. Independent errors of 15 GPa in $C_{11}$ and 20 GPa in the other three would give about 30 GPa in $M_a$, 21 GPa in $M_c$ and 30 GPa in their difference.

GaN is piezoelectric as well. With no shear strain $\varepsilon_{yz}$ there is no polarization along the normal, but there is one along $c$. In a wide, thin film the bound charge of this polarization sits only on the distant side edges, so the field along $c$ is close to zero even without screening. If the given stiffnesses are constant-field values, they then apply almost unchanged. For an upper limit, suppose instead that the electric displacement along $c$ is zero. The strain then contributes the field $E_z=-\sum_j e_{3j}\varepsilon_j/\kappa$, where $e_{3j}$ are the piezoelectric constants, $\kappa$ is the permittivity, and $j$ runs over the three normal strains. Since the stress contains $-e_{3i}E_z$, each $C_{ij}$ in Hooke's law is replaced by $C_{ij}+e_{3i}e_{3j}/\kappa$. With rough values $e_{31}=-0.4$ C/m², $e_{33}=0.8$ C/m² and a relative permittivity of 10, releasing the surface again shifts $M_a$ by $-1.9$ GPa and $M_c$ by $+6.7$ GPa. These are limits for the chosen constants, not expected values; with zero field there is no shift. They grow with $e_{33}$: $e_{31}=-0.35$ C/m², $e_{33}=1.27$ C/m² and a relative permittivity of 10.4 give $-2.7$ and $+17$ GPa. The spontaneous polarization of GaN along $c$ has been left out of this field. It does not change the moduli, but at zero displacement a value of $-0.029$ C/m² would add a field of about $3\times10^8$ V/m and strain-independent stresses of about $+80$ MPa along $a$ and $-300$ MPa along $c$. The numbers above therefore bound only the slope of stress against strain, and the stresses computed earlier rely on the field along $c$ being close to zero.

With the rough inputs stated below, the remaining elastic corrections are each estimated at about half a percent or less:

- **Nonlinearity.** A quadratic term $\tfrac12C'''\varepsilon^2$ in the stress, with a rough third-order constant of magnitude 2000 GPa, changes the stress by a fraction $|C'''\varepsilon|/(2C_{33})$, or 0.25 %.
- **Temperature.** A rough softening rate of $5\times10^{-5}$ per kelvin lowers the moduli by 0.5 % over 100 K. Thermal mismatch strain is a separate matter and must be included in $\varepsilon_a$ and $\varepsilon_c$.
- **Substrate.** Let a free substrate of thickness $h_s$ have the same moduli as the film. The film force per width, $M\varepsilon h$, stretches it by $\varepsilon h/h_s$. Its moment $M\varepsilon hh_s/2$, divided by the bending stiffness $Mh_s^3/12$, gives a curvature $6\varepsilon h/h_s^2$. At the surface, a distance $h_s/2$ from the midplane, this adds a strain $3\varepsilon h/h_s$. The sum $4h/h_s$ is 0.020 % of the misfit for $h_s=0.4$ mm.

Finally, the film must remain coherent. For a rough isotropic estimate that treats each misfit in turn as if it were equal in both directions, take an edge dislocation with its Burgers vector, of length $b$, in the film plane. With shear modulus $\mu$, its energy per length is balanced against the work done by the film stress:

$$
\frac{\mu b^2}{4\pi(1-\nu)}\left[\ln\frac hb+1\right]
=\frac{2\mu(1+\nu)}{1-\nu}\,|\varepsilon|\,b\,h .
$$

Cancelling $\mu b/(1-\nu)$ and solving for the thickness outside the logarithm,

$$
h=\frac{b}{8\pi(1+\nu)|\varepsilon|}\left[\ln\frac hb+1\right].
$$

With $\nu=0.2$, $b=0.32$ nm along $a$ and $0.52$ nm along $c$, and the two rough misfits, the thicknesses are 67 and 62 nm. If the balance instead uses the actual stresses $\sigma_a$ and $\sigma_c$ found above for these misfits, with a shear modulus between 100 and 122.5 GPa, the thicknesses fall to about 42 to 54 nm. The 20 nm film lies below all these estimates. In a much thicker film, dislocations could take up part of the misfit. The $Q$ matrix would still apply, but to the elastic strains that remain along $a$ and $c$ rather than to the full misfits.

## Computed results

```
C11, C12, C13, C33 = 390, 145, 106, 398 GPa
lowest stiffness eigenvalue = 100.0 GPa
normal strain / in-plane strain = -0.6436
Qaa, Qac, Qcc = 336.09, 66.59, 369.19 GPa
Ma, Mc from formulas = 402.68, 435.78 GPa
Ma, Mc from full tensor = 402.68, 435.78 GPa
Ma, Mc from energy minimum = 402.68, 435.78 GPa
Ma, Mc from compliance = 402.68, 435.78 GPa
moduli without normal relaxation, a and c = 496.0, 504.0 GPa
lowering by relaxation, a and c = 93.32, 68.22 GPa
Mc - Ma = 33.10 GPa; Mc/Ma = 1.0822
  parts: C33-C11 = 8.00 GPa, relaxation = 25.10 GPa
largest in-plane shear stress/strain = 16.55 GPa
strain ratio a/c for equal stresses = 1.1228
c-plane biaxial modulus = 478.54 GPa
C66 raised 20 GPa, surface turned 15 deg: shifts a, c = 9.93, 1.97 GPa
example: strain = -0.10 %, thickness = 20 nm
stress a, c = -402.7, -435.8 MPa
normal strain = 0.0644 %
stored energy per area = 8.38 mJ/m2
unequal misfit a, c = -0.10, -0.16 % (rough)
  correct stress a, c = -442.6, -657.3 MPa
  Ma*ea, Mc*ec = -402.7, -697.2 MPa
  error of these products a, c = -9.0, 6.1 %
C11 + 10 GPa: shifts of Ma, Mc = 12.33, 1.71 GPa
C12 + 10 GPa: shifts of Ma, Mc = -10.41, -2.72 GPa
C13 + 10 GPa: shifts of Ma, Mc = 6.28, 0.59 GPa
C33 + 10 GPa: shifts of Ma, Mc = 0.00, 10.00 GPa
root-sum-square shifts of Ma, Mc = 17.3, 10.5 GPa
rough e31, e33, e15 = -0.4, 0.8, -0.3 C/m2; relative permittivity = 10
piezoelectric bound on shifts of Ma, Mc = -1.86, 6.72 GPa
piezoelectric polarization along c, zero field = -0.0657 uC/cm2
nonlinear elasticity (|C'''| = 2000 GPa, rough) = 0.25 %
softening at 5e-05 per K over 100 K (rough) = 0.5 %
strain taken by free 0.4 mm substrate = 0.020 %
rough Burgers lengths a, c = 0.32, 0.52 nm; Poisson ratio = 0.2
rough critical thickness, a and c misfit = 67, 62 nm
```
